# Dopant-count fluctuations and the conductance spread of a small tunnelling contact: verification in Python

```python
"""
Result under test: for field emission G = G0 exp(-phi/E00), a donor count
with independent placement and mean nbar gives, by linear propagation,
    sigma(ln G) = phi / (2 E00 sqrt(nbar)).
phi: barrier (eV); E00: tunnelling energy (eV), proportional to sqrt(density);
nbar: mean number of donors in the fixed depletion volume.
Lengths are in nm, energies in eV, densities in nm^-3 unless printed otherwise.
The SiC material values are rough typical values.
"""
from functools import reduce
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit
from scipy.stats import binom, poisson

phi, E00, nbar = 0.6, 0.12, 25.0
eps_r, mass, mass_dos, valleys = 10.0, 0.33, 0.39, 3
gap, site_density, other_mass = 3.2, 48.0, 0.50

h2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # eV nm^2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9   # eV nm
curvature = 4 * np.pi * coulomb / eps_r             # eV nm
kT = sc.k * 300 / sc.e

# Density that gives the stated E00, and the depletion geometry
density = (2 * E00)**2 * mass / (2 * h2m * curvature)
width = np.sqrt(2 * phi / (curvature * density))
volume = nbar / density
area = volume / width


def exponent(n_d, m=mass, xi=0.0):
    """WKB exponent at the Fermi level, integrated through the barrier."""
    bend = phi + xi
    w = np.sqrt(2 * bend / (curvature * n_d))
    end = 1 - np.sqrt(xi / bend)

    def kappa(u):
        return np.sqrt(max(bend * (1 - u)**2 - xi, 0.0) * m / h2m)
    return 2 * w * quad(kappa, 0, end, epsabs=1e-11, epsrel=1e-10)[0]


def sensitivity(log_g, step=0.01):
    """Central derivative of ln G with respect to ln density."""
    up, down = density * np.exp(step), density * np.exp(-step)
    return (log_g(up) - log_g(down)) / (2 * step)


# Exponent and its sensitivity from the barrier integral
B = exponent(density)
assert abs(B - phi / E00) < 1e-6
S = phi / (2 * E00)
S_numeric = sensitivity(lambda n: -exponent(n))
assert abs(S_numeric - S) < 1e-3

# Count spread from independent occupation of lattice sites
sites = int(round(site_density * volume))
k = np.arange(0, 120)
p_site = binom.pmf(k, sites, nbar / sites)
mean_site = np.sum(k * p_site)
rel_site = np.sqrt(np.sum((k - mean_site)**2 * p_site)) / mean_site
rel_count = 1 / np.sqrt(nbar)
assert abs(rel_site / rel_count - 1) < 0.01
sigma = S * rel_count
assert abs(S_numeric * rel_site / sigma - 1) < 0.01


def poisson_log_stats(total, patches=1):
    """Mean shift and standard deviation of ln G, given G > 0."""
    mean = total / patches
    spread = np.sqrt(mean)
    n = np.arange(max(0, int(mean - 9 * spread)),
                  int(mean + 10 * spread) + 1)
    g = np.zeros(len(n))
    g[n > 0] = np.exp(-phi / E00 * np.sqrt(mean / n[n > 0]))
    p = poisson.pmf(n, mean)
    g_sum = reduce(np.add.outer, [g] * patches).ravel() / patches
    prob = reduce(np.multiply.outer, [p] * patches).ravel()
    keep = g_sum > 0
    y, prob = np.log(g_sum[keep]), prob[keep] / prob[keep].sum()
    average = np.sum(prob * y)
    return average + phi / E00, np.sqrt(np.sum(prob * (y - average)**2))


shift_exact, sigma_exact = poisson_log_stats(nbar)
big = 1600.0
shift_big, sigma_big = poisson_log_stats(big)
linear_big = S / np.sqrt(big)
variance_coefficient = big * ((sigma_big / linear_big)**2 - 1)
assert abs(variance_coefficient - 27 / 8) < 0.08
assert abs(shift_big * big / (-3 / 8 * phi / E00) - 1) < 0.01
sigma_second = sigma * np.sqrt(1 + 27 / (8 * nbar))
shift_second = -3 / 8 * phi / E00 / nbar

# Parallel patches: same linear spread at large count, not at small count
sigma_two_big = poisson_log_stats(2000.0, 2)[1]
assert abs(sigma_two_big / (S / np.sqrt(2000)) - 1) < 0.01
sigma_patches = poisson_log_stats(nbar, 4)[1]

# Depth response: perturb the donor density of one layer at a time
layers = 40
thick = width / layers
left = np.arange(layers + 10) * thick
nodes, weights = np.polynomial.legendre.leggauss(400)


def layered_exponent(profile):
    def moments(x):
        x = np.atleast_1d(x)[:, None]
        top = np.clip(x, left, left + thick)
        return (top - left) @ profile, (top**2 - left**2) @ profile / 2
    edge = brentq(lambda x: curvature * moments(x)[1][0] - phi,
                  0.5 * width, 1.2 * width, xtol=1e-13)
    x = edge * (nodes + 1) / 2
    zero_w, first_w = moments(edge)
    zero_x, first_x = moments(x)
    barrier = curvature * (first_w - first_x - x * (zero_w - zero_x))
    root = np.sqrt(np.maximum(barrier, 0) * mass / h2m)
    return edge * np.sum(weights * root)


response = np.zeros(layers)
for j in range(layers):
    values = []
    for change in (0.01, -0.01):
        profile = np.full(len(left), density)
        profile[j] *= 1 + change
        values.append(-layered_exponent(profile))
    response[j] = (values[0] - values[1]) / 0.02
depth = (np.arange(layers) + 0.5) / layers
predicted = S * 4 * (-(1 - depth) * np.log(1 - depth)) / layers
assert np.max(np.abs(response - predicted)) < 0.02 * predicted.max()
assert abs(response.sum() / S - 1) < 0.005
sigma_depth = np.sqrt(np.sum(response**2) * layers / nbar)
depth_factor = np.sqrt(32 / 27)
assert abs(sigma_depth / (sigma * depth_factor) - 1) < 0.005
peak_depth = depth[np.argmax(response)]

# Degenerate bulk, full activation, low-temperature Fermi energy.
# Electrons left inside the depletion layer are neglected; including them
# raises the low-temperature exponent by about 7%.
xi = h2m / mass_dos * (3 * np.pi**2 * density / valleys)**(2 / 3)
B_deg = exponent(density, xi=xi)
bend = phi + xi
B_closed = (np.sqrt(phi * bend) - xi * np.log(
    (np.sqrt(bend) + np.sqrt(phi)) / np.sqrt(xi))) / E00
assert abs(B_deg - B_closed) < 1e-5
S_deg = sensitivity(lambda n: -exponent(n, xi=xi))
assert abs(S_deg - B_closed / 2) < 1e-3

# Linear-response supply: integrate the transverse energy at a small bias
bias = 1e-4
for energy in (-0.05, 0.0, 0.05):
    supply = quad(lambda t: (expit(-(energy + t - bias / 2) / kT)
                             - expit(-(energy + t + bias / 2) / kT)) / bias,
                  0, 1.5, points=[0.05, 0.1], epsabs=1e-10)[0]
    assert abs(supply - expit(-energy / kT)) < 1e-4


def log_conductance(n_d, thermal, image, nx=2000):
    w = np.sqrt(2 * bend / (curvature * n_d))
    u = (np.arange(nx) + 0.5) / nx
    barrier = bend * (1 - u)**2 - xi
    if image:
        barrier = barrier - coulomb / (4 * eps_r * u * w)
    energy = np.linspace(-xi, phi + 0.5, 500)
    root = np.sqrt(np.maximum(barrier[None, :] - energy[:, None], 0))
    action = 2 * w * np.sqrt(mass / h2m) * root.mean(axis=1)
    return np.log(trapezoid(np.exp(-action) * expit(-energy / thermal),
                            energy))


def full_sensitivity(thermal, image, nx=2000):
    return sensitivity(lambda n: log_conductance(n, thermal, image, nx), 0.04)


S_300 = full_sensitivity(kT, False)
S_600 = full_sensitivity(2 * kT, False)
S_image = full_sensitivity(kT, True)
assert abs(S_300 - full_sensitivity(kT, False, 4000)) < 0.01
assert abs(S_image - full_sensitivity(kT, True, 4000)) < 0.01

width_deg = np.sqrt(2 * bend / (curvature * density))
field = 2 * bend / width_deg
x_grid = np.linspace(width_deg / 20000, width_deg, 20000)
top = np.max(bend * (1 - x_grid / width_deg)**2 - xi
             - coulomb / (4 * eps_r * x_grid))
lowering = phi - top
assert bend < gap

# Different normal mass at the same donor density; barrier spread
S_mass = sensitivity(lambda n: -exponent(n, m=other_mass))
barrier_spread = sigma * E00


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Mean donor count", nbar)
show("Barrier", phi, "eV")
show("E00", E00, "eV")
show("Relative permittivity (rough)", eps_r)
show("Normal tunnelling mass (rough)", mass, "m_e")
show("Density-of-states mass (rough)", mass_dos, "m_e")
show("Number of valleys", valleys)
show("Donor density", density * 1e21, "cm^-3", 3)
show("Depletion width, simple model", width, "nm", 3)
show("Depletion volume", volume, "nm^3", 3)
show("Contact area", area, "nm^2", 3)
show("Side of square contact", np.sqrt(area), "nm", 3)
show("Mean donor spacing", density**(-1 / 3), "nm", 3)
show("WKB exponent by integration", B)
show("Sensitivity d ln G/d ln N, formula", S)
show("Sensitivity by finite difference", S_numeric)
show("Relative count spread, Poisson", rel_count)
show("Relative count spread, lattice sites", rel_site)
show("Linear sigma(ln G)", sigma)
show("Linear sigma(log10 G)", sigma / np.log(10), "decades", 3)
show("One-sigma conductance factor, linear estimate", np.exp(sigma), "", 3)
show("Nonlinear Poisson sigma(ln G)", sigma_exact)
show("Second-order sigma(ln G)", sigma_second)
show("Nonlinear mean shift of ln G", shift_exact, "", 3)
show("Second-order mean shift of ln G", shift_second, "", 3)
show("Variance coefficient at count 1600", variance_coefficient)
show("Probability of zero donors", np.exp(-nbar), "", 3)
show("Depth factor, formula", depth_factor)
show("Sigma with random depths, layers", sigma_depth)
show("Most sensitive depth x/W", peak_depth, "", 2)
show("Sigma with four parallel patches", sigma_patches, "", 3)
show("Fermi level above band edge", xi, "eV", 3)
show("Degenerate WKB exponent", B_deg, "", 3)
show("Sigma, degenerate exponent only", S_deg * rel_count, "", 3)
show("kT at 300 K", kT, "eV")
show("E00/kT at 300 K", E00 / kT, "", 3)
show("Sigma, full integral at 300 K", S_300 * rel_count, "", 3)
show("Sigma, full integral at 600 K", S_600 * rel_count, "", 3)
show("Image-force lowering of barrier top", lowering, "eV", 2)
show("Sigma, full integral with image, 300 K", S_image * rel_count, "", 2)
show("Other normal mass tried", other_mass, "m_e", 2)
show("Sigma with that mass, same density", S_mass * rel_count, "", 3)
show("Barrier spread that alone gives linear sigma", barrier_spread, "eV", 2)
show("Peak field, degenerate bulk", field * 10, "MV/cm", 2)
show("Band bending, degenerate bulk", bend, "eV", 3)
show("Band gap (rough)", gap, "eV", 2)
print("all assertions hold")
```

It prints:

```
Mean donor count: 25
Barrier: 0.6 eV
E00: 0.12 eV
Relative permittivity (rough): 10
Normal tunnelling mass (rough): 0.33 m_e
Density-of-states mass (rough): 0.39 m_e
Number of valleys: 3
Donor density: 1.38e+20 cm^-3
Depletion width, simple model: 2.19 nm
Depletion volume: 181 nm^3
Contact area: 82.7 nm^2
Side of square contact: 9.09 nm
Mean donor spacing: 1.94 nm
WKB exponent by integration: 5
Sensitivity d ln G/d ln N, formula: 2.5
Sensitivity by finite difference: 2.5
Relative count spread, Poisson: 0.2
Relative count spread, lattice sites: 0.1997
Linear sigma(ln G): 0.5
Linear sigma(log10 G): 0.217 decades
One-sigma conductance factor, linear estimate: 1.65
Nonlinear Poisson sigma(ln G): 0.5386
Second-order sigma(ln G): 0.5327
Nonlinear mean shift of ln G: -0.0795
Second-order mean shift of ln G: -0.075
Variance coefficient at count 1600: 3.383
Probability of zero donors: 1.39e-11
Depth factor, formula: 1.089
Sigma with random depths, layers: 0.5442
Most sensitive depth x/W: 0.64
Sigma with four parallel patches: 0.474
Fermi level above band edge: 0.12 eV
Degenerate WKB exponent: 3.93
Sigma, degenerate exponent only: 0.393
kT at 300 K: 0.02585 eV
E00/kT at 300 K: 4.64
Sigma, full integral at 300 K: 0.418
Sigma, full integral at 600 K: 0.335
Image-force lowering of barrier top: 0.29 eV
Sigma, full integral with image, 300 K: 0.41
Other normal mass tried: 0.5 m_e
Sigma with that mass, same density: 0.615
Barrier spread that alone gives linear sigma: 0.06 eV
Peak field, degenerate bulk: 6 MV/cm
Band bending, degenerate bulk: 0.72 eV
Band gap (rough): 3.2 eV
all assertions hold
```
